# Energy variance of a determinant and the sigma-SCF effective Fock matrix: a program that tests the result

The molecular numbers use the small basis 6-31G, so they illustrate the point and are not converged values.

```python
"""Energy variance of a Slater determinant and the sigma-SCF effective Fock matrix.

Result under test, for a determinant with occupied i,j and virtual a,b:
  sigma^2 = sum |F_ai|^2 + (1/4) sum |<ij||ab>|^2
  W = <(H - omega)^2> = sigma^2 + (E - omega)^2,   dW = Tr(F_W dP)
  F_W = F_sigma + 2 (E - omega) F
  F_sigma = F Q F - F P F + G[QFP + PFQ] + N - M
P: density matrix, Q = 1 - P, F: Fock matrix, omega: target energy,
G[X]_pq = sum <pr||qs> X_sr,
N_pq = (1/2) sum <pj||ab><ab||qj>,  M_pq = (1/2) sum <pb||ij><ij||qb>.
Arrays V[p,q,r,s] hold <pq||rs>. Energies are in hartree.
"""
import numpy as np
from scipy.linalg import expm
from scipy.constants import physical_constants
from pyscf import gto, scf, ao2mo

rng = np.random.default_rng(7)
norm = np.linalg.norm


def determinant_data(h, V, C, n, constant=0.0):
    """Energy, Fock matrix, two variance parts and F_sigma in the basis C."""
    T = V
    for matrix in (C.conj(), C.conj(), C, C):
        T = np.tensordot(T, matrix, axes=(0, 0))
    m = len(h)
    o, v = slice(0, n), slice(n, m)
    h_mo = C.conj().T @ h @ C
    F = h_mo + np.einsum('pjqj->pq', T[:, o, :, o])
    E = 0.5 * np.trace(h_mo[o, o] + F[o, o]).real + constant
    singles = norm(F[v, o])**2
    doubles = 0.25 * np.sum(np.abs(T[o, o, v, v])**2)
    X = np.zeros_like(F)
    X[o, v], X[v, o] = F[o, v], F[v, o]
    G = np.tensordot(T, X, axes=([1, 3], [1, 0]))
    A = T[:, o, v, v].reshape(m, -1)
    B = T[:, v, o, o].reshape(m, -1)
    F_sigma = (F[:, v] @ F[v, :] - F[:, o] @ F[o, :] + G
               + 0.5 * A @ A.conj().T - 0.5 * B @ B.conj().T)
    return E, F, singles, doubles, F_sigma


# ---------- general tests: random complex Hamiltonian, explicit operators ----
m, n = 6, 3
lower, sign, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
ann = []
for p in range(m):
    op = np.eye(1)
    for q in range(m):
        op = np.kron(op, sign if q < p else lower if q == p else one)
    ann.append(op)
ann = np.array(ann)
cre = ann.transpose(0, 2, 1)


def random_complex(*shape):
    return rng.normal(size=shape) + 1j * rng.normal(size=shape)


h = random_complex(m, m)
h = (h + h.conj().T) / 2
V = random_complex(m, m, m, m) / 4
V = V - V.transpose(1, 0, 2, 3)
V = V - V.transpose(0, 1, 3, 2)
V = (V + V.transpose(2, 3, 0, 1).conj()) / 2
pair = np.array([[ann[q] @ ann[p] for q in range(m)] for p in range(m)])
half = np.tensordot(V, pair, axes=([2, 3], [0, 1]))
H = np.einsum('pq,pxy,qyz->xz', h, cre, ann, optimize=True)
for p in range(m):
    for q in range(m):
        H = H + 0.25 * pair[p, q].T @ half[p, q]
assert norm(H - H.conj().T) < 1e-10


def state(C):
    psi = np.zeros(2**m, complex)
    psi[0] = 1.0
    for i in reversed(range(n)):
        psi = np.tensordot(C[:, i], cre, axes=(0, 0)) @ psi
    return psi


def W_exact(C, omega):
    return norm(H @ state(C) - omega * state(C))**2


C = np.linalg.qr(random_complex(m, m))[0]
E, F, singles, doubles, F_sigma = determinant_data(h, V, C, n)
psi = state(C)
E_exact = np.vdot(psi, H @ psi).real
variance_exact = norm(H @ psi - E_exact * psi)**2
assert abs(norm(psi) - 1) < 1e-12 and abs(E - E_exact) < 1e-10
variance_error = abs(singles + doubles - variance_exact) / variance_exact
assert variance_error < 1e-11

# matrix elements with singly, doubly and triply excited determinants
b_cre = np.tensordot(C.T, cre, axes=(1, 0))
b_ann = b_cre.conj().transpose(0, 2, 1)
C_mo_V = np.einsum('pqrs,pa,qb,ri,sj->abij', V, C.conj(), C.conj(), C, C,
                   optimize=True)
for a in range(n, m):
    for i in range(n):
        single = b_cre[a] @ b_ann[i] @ psi
        assert abs(np.vdot(single, H @ psi) - F[a, i]) < 1e-10
        for b in range(n, m):
            for j in range(n):
                if a != b and i != j:
                    double = b_cre[a] @ b_cre[b] @ b_ann[j] @ b_ann[i] @ psi
                    element = np.vdot(double, H @ psi)
                    assert abs(element - C_mo_V[a, b, i, j]) < 1e-10
triple = state(C[:, [3, 4, 5, 0, 1, 2]])
assert abs(np.vdot(triple, H @ psi)) < 1e-10

# derivative of W under an orbital rotation, by finite differences
omega = E + 0.8
F_W = F_sigma + 2 * (E - omega) * F
K = random_complex(m, m)
K = (K - K.conj().T) / 2
P = C[:, :n] @ C[:, :n].conj().T
Q = np.eye(m) - P
t = 1e-4
slope = (W_exact(expm(t * K) @ C, omega)
         - W_exact(expm(-t * K) @ C, omega)) / (2 * t)
predicted = np.trace(C @ F_W @ C.conj().T @ (K @ P - P @ K)).real
slope_error = abs(slope - predicted) / abs(slope)
assert slope_error < 1e-5


# all blocks of F_sigma, and the freedom left in its diagonal blocks
def variance_of_density(D):
    R = np.eye(m) - D
    f = h + np.einsum('prqs,sr->pq', V, D)
    two = np.einsum('pqrs,rt,su,tuvw,vp,wq->', V, R, R, V, D, D, optimize=True)
    return (np.trace(D @ f @ R @ f) + 0.25 * two).real


def purified(D):
    return 3 * D @ D - 2 * D @ D @ D


D = random_complex(m, m)
D = (D + D.conj().T) / 2
F_sigma_basis = C @ F_sigma @ C.conj().T
plain = (variance_of_density(P + t * D) - variance_of_density(P - t * D)) / (2 * t)
pure = (variance_of_density(purified(P + t * D))
        - variance_of_density(purified(P - t * D))) / (2 * t)
scale = norm(F_sigma) * norm(D)
assert abs(plain - np.trace(F_sigma_basis @ D).real) < 1e-5 * scale
assert abs(pure - np.trace(F_sigma_basis @ (P @ D @ Q + Q @ D @ P)).real) < 1e-5 * scale
assert abs(plain - pure) > 1e-3 * scale

# change of W in one strongly level-shifted diagonalization
shift = 1e4 * norm(F_W)
U = np.linalg.eigh(F_W + np.diag([0.] * n + [shift] * (m - n)))[1]
change = W_exact(C @ U, omega) - W_exact(C, omega)
shift_ratio = change / (-2 * norm(F_W[n:, :n])**2 / shift)
assert abs(shift_ratio - 1) < 1e-2

print(f"random model: variance from H^2 = {variance_exact:.8f} (model units)")
print(f"random model: singles + doubles = {singles + doubles:.8f} (model units)")
print(f"random model: relative error of dW = {slope_error:.1e}")
print(f"random model: level-shift change / prediction = {shift_ratio:.5f}")

# ---------- worked example: H2, 6-31G, one electron of each spin -------------
eV = physical_constants['Hartree energy in eV'][0]
distance = 0.74
mol = gto.M(atom=f'H 0 0 0; H 0 0 {distance}', basis='6-31g', verbose=0)
mf = scf.RHF(mol)
mf.conv_tol, mf.conv_tol_grad = 1e-13, 1e-9
mf.kernel()
assert mf.converged
mo = mf.mo_coeff
k = mo.shape[1]
h1 = mo.T @ mf.get_hcore() @ mo
eri = ao2mo.restore(1, ao2mo.full(mol, mo), k)
E_nuc = mol.energy_nuc()
inversion = mo.T @ mf.get_ovlp() @ mo[[2, 3, 0, 1], :]

h_so = np.kron(np.eye(2), h1)
g = np.zeros((2 * k,) * 4)
for s in (slice(0, k), slice(k, 2 * k)):
    for u in (slice(0, k), slice(k, 2 * k)):
        g[s, s, u, u] = eri
direct = g.transpose(0, 2, 1, 3)
V_so = direct - direct.transpose(0, 1, 3, 2)

# exact Hamiltonian: first factor is the spin-up, second the spin-down electron
H2 = (np.kron(h1, np.eye(k)) + np.kron(np.eye(k), h1)
      + eri.transpose(0, 2, 1, 3).reshape(k * k, k * k) + E_nuc * np.eye(k * k))
levels = np.linalg.eigvalsh(H2)

# column order: up occupied, down occupied, up virtuals, down virtuals
up = [0] + list(range(2, k + 1))
down = [1] + list(range(k + 1, 2 * k))


def orbitals(p, r):
    C = np.zeros((2 * k, 2 * k))
    C[:k, up] = np.eye(k)[:, [p] + [x for x in range(k) if x != p]]
    C[k:, down] = np.eye(k)[:, [r] + [x for x in range(k) if x != r]]
    return C


def disturbed(C, size=0.05):
    """Small real rotation within each spin: parity is free, spin projection fixed."""
    K = np.zeros((2 * k, 2 * k))
    for group in (up, down):
        A = rng.normal(size=(k, k))
        K[np.ix_(group, group)] = A - A.T
    return C @ expm(size * K)


def objective(C, target):
    E, F, s, d, Fs = determinant_data(h_so, V_so, C, 2, E_nuc)
    if target == 'energy':
        return E, F
    if target == 'variance':
        return s + d, Fs
    return s + d + (E - target)**2, Fs + 2 * (E - target) * F


def relax(C, target):
    """Level-shifted diagonalization of the effective Fock matrix."""
    value, fock = objective(C, target)
    shift = 1.0
    for step in range(8000):
        if norm(fock[2:, :2]) < 1e-6:
            return C, step
        U = np.zeros((2 * k, 2 * k))
        for group in (up, down):
            block = fock[np.ix_(group, group)] + np.diag([0.] + [shift] * (k - 1))
            U[np.ix_(group, group)] = np.linalg.eigh(block)[1]
        trial = C @ U
        new_value, new_fock = objective(trial, target)
        if new_value <= value + 1e-14:
            C, value, fock = trial, new_value, new_fock
            shift = max(0.7 * shift, 0.01)
        else:
            shift *= 3.0
    raise AssertionError('effective Fock iteration did not converge')


def exact_moments(ca, cb):
    psi = np.kron(ca, cb)
    psi = psi / norm(psi)
    E = psi @ H2 @ psi
    return E, norm(H2 @ psi - E * psi)**2


def lowest_curvature(C):
    """Smallest second derivative of sigma^2 over real, spin-conserving rotations.

    Spin-flip and complex rotations are left out, so a positive value does not
    exclude a saddle point in the full space of determinants.
    """
    def f(x):
        return exact_moments(C[:k, 0] + C[:k, up[1:]] @ x[:k - 1],
                             C[k:, 1] + C[k:, down[1:]] @ x[k - 1:])[1]
    size, d = 2 * (k - 1), 1e-3
    I = d * np.eye(size)
    hess = np.array([[(f(I[x] + I[y]) - f(I[x] - I[y]) - f(I[y] - I[x])
                       + f(-I[x] - I[y])) / (4 * d * d)
                      for y in range(size)] for x in range(size)])
    return np.linalg.eigvalsh(hess)[0]


C_hf = orbitals(0, 0)
E_hf, F_hf, s_hf, d_hf, Fs_hf = determinant_data(h_so, V_so, C_hf, 2, E_nuc)
E_ref, var_ref = exact_moments(C_hf[:k, 0], C_hf[k:, 1])
assert abs(E_hf - mf.e_tot) < 1e-9 and abs(E_hf - E_ref) < 1e-10
assert abs(s_hf + d_hf - var_ref) < 1e-10
assert norm(F_hf[2:, :2]) < 1e-6 and norm(Fs_hf[2:, :2]) > 1e-4
print(f"H2 distance = {distance} angstrom, spatial orbitals = {k}")
print("exact levels 1-8 (hartree):", *[f"{x:.4f}" for x in levels[:8]])
print("exact levels 9-16 (hartree):", *[f"{x:.4f}" for x in levels[8:]])
print(f"HF energy = {E_hf:.6f} hartree")
print(f"HF variance: singles = {s_hf:.2e}, doubles = {d_hf:.6f} hartree^2")
print(f"HF variance from exact H = {var_ref:.6f} hartree^2")
print(f"HF sigma = {var_ref**0.5:.5f} hartree = {var_ref**0.5 * eV:.3f} eV")
print(f"HF norm of F_sigma occ-virt block = {norm(Fs_hf[2:, :2]):.5f} hartree^2")

for omega in (-1.1, -0.7, 0.0):
    shifted = H2 - omega * np.eye(k * k)
    start = int(np.argmin(np.round(np.diag(shifted @ shifted), 9)))
    p, r = divmod(start, k)
    C_start = disturbed(orbitals(p, r))
    C_W, steps_W = relax(C_start, omega)
    E_W, _, s_W, d_W, _ = determinant_data(h_so, V_so, C_W, 2, E_nuc)
    W = s_W + d_W + (E_W - omega)**2
    assert np.min(abs(levels - omega)) <= W**0.5 + 1e-9
    C_s, steps_s = relax(disturbed(C_W), 'variance')
    E_s, F_s, s_s, d_s, _ = determinant_data(h_so, V_so, C_s, 2, E_nuc)
    ca, cb = C_s[:k, 0], C_s[k:, 1]
    E_ref, var_ref = exact_moments(ca, cb)
    assert abs(E_ref - E_s) < 1e-9 and abs(var_ref - s_s - d_s) < 1e-9
    sigma = var_ref**0.5
    nearest = levels[np.argmin(abs(levels - E_s))]
    assert abs(nearest - E_s) <= sigma + 1e-9
    curvature = lowest_curvature(C_s)
    assert curvature > -1e-5
    M = np.outer(ca, cb)
    spin_squared = 2 * norm((M - M.T) / 2)**2
    print(f"target omega = {omega:.1f} hartree; start orbitals up {p + 1}, down {r + 1}")
    print(f"  start energy before disturbance = {H2[start, start]:.5f} hartree")
    print(f"  W minimization: E = {E_W:.5f}, sigma = {(s_W + d_W)**0.5:.5f},"
          f" sqrt(W) = {W**0.5:.5f} hartree")
    print(f"  sigma^2 minimization: E = {E_s:.5f} hartree = {E_s * eV:.3f} eV")
    print(f"  sigma = {sigma:.5f} hartree = {sigma * eV:.3f} eV")
    print(f"  singles = {s_s:.6f}, doubles = {d_s:.6f} hartree^2")
    print(f"  nearest exact level = {nearest:.5f} hartree,"
          f" distance = {abs(nearest - E_s):.5f} hartree")
    print(f"  <S^2>/hbar^2 = {spin_squared:.4f}; parity up = {ca @ inversion @ ca:.4f},"
          f" down = {cb @ inversion @ cb:.4f}")
    print(f"  lowest real, spin-conserving curvature of sigma^2 = {curvature:.5f} hartree^2;"
          f" steps = {steps_W} + {steps_s}")

C_e, steps_e = relax(C_start, 'energy')
E_e = determinant_data(h_so, V_so, C_e, 2, E_nuc)[0]
E_begin = determinant_data(h_so, V_so, C_start, 2, E_nuc)[0]
print(f"energy minimization from last start: {E_begin:.5f} -> {E_e:.5f} hartree")
print("checks complete")
```

Running it gives:

```
random model: variance from H^2 = 23.02405434 (model units)
random model: singles + doubles = 23.02405434 (model units)
random model: relative error of dW = 5.7e-08
random model: level-shift change / prediction = 1.00007
H2 distance = 0.74 angstrom, spatial orbitals = 4
exact levels 1-8 (hartree): -1.1517 -0.7569 -0.5891 -0.2918 -0.1044 -0.0406 0.2216 0.2664
exact levels 9-16 (hartree): 0.3257 0.6081 0.7600 0.8183 0.9545 1.2007 1.4676 1.9277
HF energy = -1.126755 hartree
HF variance: singles = 2.91e-26, doubles = 0.049915 hartree^2
HF variance from exact H = 0.049915 hartree^2
HF sigma = 0.22342 hartree = 6.079 eV
HF norm of F_sigma occ-virt block = 0.02620 hartree^2
target omega = -1.1 hartree; start orbitals up 1, down 1
  start energy before disturbance = -1.12676 hartree
  W minimization: E = -1.10095, sigma = 0.21807, sqrt(W) = 0.21807 hartree
  sigma^2 minimization: E = -1.10131 hartree = -29.968 eV
  sigma = 0.21807 hartree = 5.934 eV
  singles = 0.007837, doubles = 0.039717 hartree^2
  nearest exact level = -1.15167 hartree, distance = 0.05036 hartree
  <S^2>/hbar^2 = 0.1716; parity up = 0.9102, down = 0.9102
  lowest real, spin-conserving curvature of sigma^2 = 0.15144 hartree^2; steps = 65 + 62
target omega = -0.7 hartree; start orbitals up 1, down 2
  start energy before disturbance = -0.64619 hartree
  W minimization: E = -0.66098, sigma = 0.14441, sqrt(W) = 0.14959 hartree
  sigma^2 minimization: E = -0.66083 hartree = -17.982 eV
  sigma = 0.14439 hartree = 3.929 eV
  singles = 0.000998, doubles = 0.019851 hartree^2
  nearest exact level = -0.58908 hartree, distance = 0.07175 hartree
  <S^2>/hbar^2 = 1.0000; parity up = 1.0000, down = -1.0000
  lowest real, spin-conserving curvature of sigma^2 = 0.39711 hartree^2; steps = 31 + 31
target omega = 0.0 hartree; start orbitals up 2, down 2
  start energy before disturbance = 0.00296 hartree
  W minimization: E = -0.04252, sigma = 0.14668, sqrt(W) = 0.15272 hartree
  sigma^2 minimization: E = -0.04260 hartree = -1.159 eV
  sigma = 0.14667 hartree = 3.991 eV
  singles = 0.000529, doubles = 0.020982 hartree^2
  nearest exact level = -0.04062 hartree, distance = 0.00198 hartree
  <S^2>/hbar^2 = 0.0000; parity up = -1.0000, down = -1.0000
  lowest real, spin-conserving curvature of sigma^2 = 0.11872 hartree^2; steps = 101 + 83
energy minimization from last start: 0.01920 -> -1.12676 hartree
checks complete
```
